# Freezing Temperature of Thermal Mismatch Stress in a Cooling Maxwell Film: a program that tests the result

```python
"""
Freezing of thermal mismatch stress in a Maxwell film cooled at constant rate.

Result under test: with tau = tau0*exp(Q/kT) and cooling rate q, the cold film
has stress M*dalpha*(T_F - T_room), where q*tau(T_F) = C*k*T_F**2/Q and C tends
to exp(Euler gamma) for small kT/Q.
Symbols: M biaxial modulus, dalpha film minus substrate expansivity,
theta = Q/k, T_star solves q*tau = T**2/theta, eps = T_star/theta,
Phi(T) = integral from 0 to T of dT'/(q*tau(T')). Tension is positive.
"""
import numpy as np
from scipy.constants import k as k_B, e as charge, zero_Celsius
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expn, exp1

gamma = np.euler_gamma


def phi(T, q_tau0, theta):
    """Accumulated relaxation between absolute zero and T."""
    return T * expn(2, theta / T) / q_tau0


def survival(lo, hi, q_tau0, theta, center, beta=1.0):
    """Integral of exp(-Phi**beta) dT, split around the freezing window."""
    width = center**2 / theta
    cuts = center + width * np.array([-16, -12, -8, -5, -3, -1, 0, 1, 2, 3, 4, 6])
    edges = [lo] + [c for c in cuts if lo < c < hi] + [hi]
    return sum(quad(lambda T: np.exp(-phi(T, q_tau0, theta)**beta), a, b,
                    epsabs=1e-13, epsrel=1e-12)[0]
               for a, b in zip(edges[:-1], edges[1:]))


# ---------- general tests in scaled form: T_star = 1, theta = 1/eps ----------
second_coeff = gamma**2 + np.pi**2 / 6 + 2 * gamma + 2
log_slope = 2 + np.pi**2 / 6
eps_list = [0.04, 0.02, 0.01, 0.005, 0.0025]
factor, remainder = {}, {}
for eps in eps_list:
    th, qt0 = 1 / eps, eps * np.exp(-1 / eps)
    TF = survival(0.0, 2.0, qt0, th, 1.0)
    factor[eps] = qt0 * np.exp(th / TF) * th / TF**2
    remainder[eps] = (TF - 1 + gamma * eps) / eps**2
extrapolated = 2 * remainder[0.0025] - remainder[0.005]
assert abs(extrapolated / second_coeff - 1) < 0.01
for eps in (0.01, 0.005, 0.0025):
    # remaining error is of second order in eps
    assert abs(np.log(factor[eps]) - gamma + log_slope * eps) < 30 * eps**2

# stress profile through the window against exp(z)*E1(z)
for eps in (0.01, 0.0025):
    th, qt0 = 1 / eps, eps * np.exp(-1 / eps)
    for x in (-2.0, 0.0, 2.0):
        T = 1 + eps * x
        actual = np.exp(phi(T, qt0, th)) * survival(T, 2.0, qt0, th, 1.0) / eps
        z = np.exp(x)
        assert abs(actual - np.exp(z) * exp1(z)) < 3 * eps  # first-order error

# ---------- example: borophosphosilicate glass on silicon, rough values ------
E_film, nu = 60e9, 0.20
M = E_film / (1 - nu)
alpha_f, alpha_s = 1.6e-6, 3.6e-6
dalpha = alpha_f - alpha_s
Q_eV, eta_start = 3.5, 1e9
T0, T_room, q = 900 + zero_Celsius, 298.15, 0.1
theta = Q_eV * charge / k_B
tau_start = 6 * eta_start / M
tau0 = tau_start * np.exp(-theta / T0)


def tau(T):
    return tau_start * np.exp(theta * (1 / T - 1 / T0))


# biaxial relaxation rate from bulk and shear laws with zero normal stress
G, K = E_film / (2 * (1 + nu)), E_film / (3 * (1 - 2 * nu))
# unknowns: stress rate and normal strain rate, for unit in-plane stress
system = np.array([[2 / 3, -K], [-2 / 3, -4 * G / 3]])
# second unknown is scaled by K to keep the system well conditioned
system[:, 1] /= K
rates = np.linalg.solve(system, [0.0, 2 * G / (3 * eta_start)])
assert abs(-rates[0] * tau_start - 1) < 1e-10


def find_T_star(rate, th=theta):
    def balance(T):
        return (np.log(rate * tau_start * th / T**2)
                + th * (1 / T - 1 / T0))
    return brentq(balance, 500, 1600)


def cool(start_T, start_MPa, volume=0.0):
    """Integrate the stress in MPa against time; volume is for sinh flow."""
    def rhs(t, s):
        T = start_T - q * t
        y = abs(s[0]) * 1e6 * volume / (2 * k_B * T)
        boost = np.sinh(y) / y if y > 1e-6 else 1.0
        return [M * dalpha * q / 1e6 - s[0] * boost / tau(T)]
    run = solve_ivp(rhs, (0, (start_T - T_room) / q), [start_MPa],
                    method="Radau", rtol=1e-8, atol=1e-8, dense_output=True)
    assert run.success
    return run


T_star = find_T_star(q)
eps = T_star / theta
width = T_star**2 / theta
T_F = survival(0.0, T0, q * tau0, theta, T_star)
T_F_first = T_star * (1 - gamma * eps)
T_F_second = T_F_first + T_star * second_coeff * eps**2
C_F = q * tau(T_F) * theta / T_F**2
assert abs(T_F - T_F_second) < 1.0  # third-order remainder, in K

direct_phi = quad(lambda T: 1 / (q * tau(T)), 300, 950, epsabs=0, epsrel=1e-10)[0]
assert abs(direct_phi / phi(950, q * tau0, theta) - 1) < 1e-8

run = cool(T0, 100.0)
sigma_ode = run.y[0, -1]
sigma_clean = cool(T0, 0.0).y[0, -1]
sigma_formula = M * dalpha * (T_F - T_room) / 1e6
sigma_asym = M * dalpha * (T_F_second - T_room) / 1e6
assert abs(sigma_ode - sigma_formula) < 1e-3
assert abs(sigma_ode - sigma_clean) < 1e-3
assert abs(sigma_asym / sigma_ode - 1) < 0.002

# a film started below the window keeps all of its mismatch
T_low = 800.0
sigma_low = cool(T_low, 0.0).y[0, -1]
sigma_low_elastic = M * dalpha * (T_low - T_room) / 1e6
assert abs(sigma_low / sigma_low_elastic - 1) < 1e-3


# slope relative to the elastic slope, taken from the time integration
def stress_at(T):
    return run.sol((T0 - T) / q)[0]


def slope(T):
    return 1 - stress_at(T) * 1e6 / (M * dalpha * q * tau(T))


levels = (0.1, 0.5, 0.9)
T_level = [brentq(lambda T: slope(T) - s, T_star - 9 * width, T_star + 5 * width)
           for s in levels]
z_level = [brentq(lambda z: 1 - z * np.exp(z) * exp1(z) - s, 1e-4, 50)
           for s in levels]
window = T_level[0] - T_level[2]
window_scaled = np.log(z_level[0] / z_level[2])
C_half = q * tau(T_level[1]) * theta / T_level[1]**2
assert abs(window / (window_scaled * width) - 1) < 0.15  # leading-order law
assert abs(C_half * z_level[1] - 1) < 5 * eps
sigma_star = stress_at(T_star)
sigma_star_law = M * dalpha * width * np.e * exp1(1.0) / 1e6
assert abs(sigma_star / sigma_star_law - 1) < 3 * eps

# dependence on cooling rate
rows = []
for rate in (0.1, 1.0, 10.0):
    Ts = find_T_star(rate)
    TF = survival(0.0, T0, rate * tau0, theta, Ts)
    C = rate * tau(TF) * theta / TF**2
    assert abs(np.log(C) - gamma + log_slope * Ts / theta) < 30 * (Ts / theta)**2
    rows.append((rate, Ts, TF, C, M * dalpha * (TF - T_room) / 1e6))
h = 0.05
TF_up, TF_dn = [survival(0.0, T0, q * np.exp(s) * tau0, theta, T_star)
                for s in (h, -h)]
rate_shift = (TF_up - TF_dn) / (2 * h)
rate_law = T_F**2 / theta * (1 - 2 * eps)
assert abs(rate_shift / rate_law - 1) < 20 * eps**2

# ---------- sizes of neglected effects ---------------------------------------
beta = 0.6
T_F_beta = survival(0.0, T0, q * tau0, theta, T_star, beta)
T_F_beta_law = T_star * (1 - gamma * eps / beta + eps**2 * (
    (gamma**2 + np.pi**2 / 6) / beta**2 + 2 * gamma / beta + 2))
assert abs(T_F_beta - T_F_beta_law) < 3.0  # third-order remainder, in K

grid = np.linspace(T_room, T0, 20001)
alpha_si = np.interp(grid, [300, 600, 900, 1200],
                     [2.6e-6, 3.8e-6, 4.2e-6, 4.4e-6])
weight = np.exp(-phi(grid, q * tau0, theta))
sigma_var = M * trapezoid((alpha_f - alpha_si) * weight, grid) / 1e6

tail = survival(T_F, T0, q * tau0, theta, T_star)
liquid_shift = M * 2 * alpha_f * tail / 1e6  # film expansivity tripled above T_F
flow_volume = 1e-27
sigma_sinh = cool(T0, 0.0, flow_volume).y[0, -1]

Q_alt = 4.5
theta_alt = Q_alt * charge / k_B
T_F_alt = survival(0.0, T0, q * tau_start * np.exp(-theta_alt / T0), theta_alt,
                   find_T_star(q, theta_alt))

# substrate compliance from force and moment balance of the two layers
h_f, h_s, M_s = 0.8e-6, 725e-6, 180e9
arm = (h_s + h_f) / 2
stiff = np.array([[M_s * h_s + M * h_f, M * h_f * arm],
                  [M * h_f * arm, M_s * h_s**3 / 12 + M * h_f * arm**2
                   + M * h_f**3 / 12]])
e0, curvature = np.linalg.solve(stiff, [-M * h_f, -M * h_f * arm])
relief = -(e0 + curvature * arm)
relief_law = 4 * M * h_f / (M_s * h_s)
assert abs(relief / relief_law - 1) < 0.02

T_anneal, t_anneal = 450 + zero_Celsius, 1800.0
anneal_loss = -np.expm1(-t_anneal / tau(T_anneal))

# ---------- printed numbers --------------------------------------------------
print(f"Euler gamma {gamma:.4f}; limiting factor exp(gamma) {np.exp(gamma):.4f}")
print(f"second-order coefficient: law {second_coeff:.4f}, integral {extrapolated:.4f}")
print(f"coefficient of -eps in ln C: {log_slope:.4f}")
for ep in eps_list:
    print(f"scaled: kT*/Q {ep:.4f}, factor C {factor[ep]:.4f}")
print(f"film E {E_film/1e9:.0f} GPa, Poisson ratio {nu:.2f}, M {M/1e9:.1f} GPa")
print(f"expansivity film {alpha_f*1e6:.1f}, silicon {alpha_s*1e6:.1f} ppm/K")
print(f"mismatch dalpha {dalpha*1e6:.1f} ppm/K")
print(f"Q {Q_eV:.1f} eV, Q/k {theta:.0f} K")
print(f"start {T0:.2f} K, room {T_room:.2f} K, cooling {q:.1f} K/s")
print(f"viscosity at start {eta_start:.1e} Pa s, tau there {tau_start:.3f} s")
print(f"prefactor tau0 {tau0:.2e} s")
print(f"T* {T_star:.2f} K, kT*/Q {eps:.5f}, kT*^2/Q {width:.2f} K")
print(f"tau(T*) {tau(T_star):.1f} s, q tau(T*) {q*tau(T_star):.2f} K")
print(f"T_F integral {T_F:.2f} K = {T_F-zero_Celsius:.1f} deg C")
print(f"T_F first order {T_F_first:.2f} K, second order {T_F_second:.2f} K")
print(f"q tau(T_F) {q*tau(T_F):.2f} K, k T_F^2/Q {T_F**2/theta:.2f} K, C {C_F:.4f}")
print(f"Phi at start {phi(T0, q*tau0, theta):.0f}")
print(f"Phi at room temperature {phi(T_room, q*tau0, theta):.1e}")
print(f"room stress: time integration {sigma_ode:.3f} MPa")
print(f"room stress: T_F integral {sigma_formula:.3f} MPa")
print(f"room stress: second-order T_F {sigma_asym:.3f} MPa")
print(f"initial stress used {run.y[0,0]:.0f} MPa; from zero {sigma_clean:.3f} MPa")
print(f"stress at T*: integration {sigma_star:.3f}, law {sigma_star_law:.3f} MPa")
for s, T, z in zip(levels, T_level, z_level):
    print(f"slope {s:.1f} of elastic: T {T:.2f} K, leading-order z {z:.4f}")
print(f"10-90% window {window:.1f} K; leading order {window_scaled*width:.1f} K")
print(f"10-90% window, leading order {window_scaled:.2f} kT*^2/Q")
print(f"half-slope factor: actual {C_half:.3f}, limit {1/z_level[1]:.3f}")
for r, Ts, TF, C, s in rows:
    print(f"q {r:.1f} K/s: T* {Ts:.1f} K, T_F {TF:.1f} K, C {C:.3f}, {s:.1f} MPa")
print(f"dT_F/dln q: integral {rate_shift:.2f} K, law {rate_law:.2f} K")
print(f"start at {T_low:.0f} K: {sigma_low:.3f} MPa, elastic {sigma_low_elastic:.3f} MPa")
print(f"stretched beta {beta:.1f}: T_F {T_F_beta:.1f} K, law {T_F_beta_law:.1f} K")
print(f"silicon expansion 2.6-4.4 ppm/K with T: stress {sigma_var:.1f} MPa")
print(f"film expansion tripled above T_F: stress change {liquid_shift:+.2f} MPa")
print(f"sinh flow, volume {flow_volume*1e27:.0f} nm^3: stress {sigma_sinh:.3f} MPa")
print(f"Q {Q_alt:.1f} eV, same start viscosity: T_F {T_F_alt:.1f} K")
print(f"film {h_f*1e6:.1f} um, wafer {h_s*1e6:.0f} um, wafer M {M_s/1e9:.0f} GPa")
print(f"compliance relief: layers {relief*100:.3f} %, law {relief_law*100:.3f} %")
print(f"anneal {T_anneal:.2f} K, {t_anneal:.0f} s: stress lost {anneal_loss*100:.1e} %")
print(f"log10 of tau in s at room temperature {np.log10(tau(T_room)):.1f}")
print("every check passed")
```

Running it gives:

```
Euler gamma 0.5772; limiting factor exp(gamma) 1.7811
second-order coefficient: law 5.1325, integral 5.1302
coefficient of -eps in ln C: 3.6449
scaled: kT*/Q 0.0400, factor C 1.5659
scaled: kT*/Q 0.0200, factor C 1.6637
scaled: kT*/Q 0.0100, factor C 1.7195
scaled: kT*/Q 0.0050, factor C 1.7495
scaled: kT*/Q 0.0025, factor C 1.7651
film E 60 GPa, Poisson ratio 0.20, M 75.0 GPa
expansivity film 1.6, silicon 3.6 ppm/K
mismatch dalpha -2.0 ppm/K
Q 3.5 eV, Q/k 40616 K
start 1173.15 K, room 298.15 K, cooling 0.1 K/s
viscosity at start 1.0e+09 Pa s, tau there 0.080 s
prefactor tau0 7.37e-17 s
T* 954.33 K, kT*/Q 0.02350, kT*^2/Q 22.42 K
tau(T*) 224.2 s, q tau(T*) 22.42 K
T_F integral 943.78 K = 670.6 deg C
T_F first order 941.39 K, second order 944.09 K
q tau(T_F) 36.08 K, k T_F^2/Q 21.93 K, C 1.6454
Phi at start 4010
Phi at room temperature 2.0e-42
room stress: time integration -96.844 MPa
room stress: T_F integral -96.844 MPa
room stress: second-order T_F -96.891 MPa
initial stress used 100 MPa; from zero -96.844 MPa
stress at T*: integration -2.017, law -2.006 MPa
slope 0.1 of elastic: T 1001.38 K, leading-order z 8.1706
slope 0.5 of elastic: T 943.38 K, leading-order z 0.6101
slope 0.9 of elastic: T 885.80 K, leading-order z 0.0341
10-90% window 115.6 K; leading order 122.9 K
10-90% window, leading order 5.48 kT*^2/Q
half-slope factor: actual 1.677, limit 1.639
q 0.1 K/s: T* 954.3 K, T_F 943.8 K, C 1.645, -96.8 MPa
q 1.0 K/s: T* 1006.3 K, T_F 994.7 K, C 1.639, -104.5 MPa
q 10.0 K/s: T* 1064.0 K, T_F 1051.2 K, C 1.632, -113.0 MPa
dT_F/dln q: integral 20.99 K, law 20.90 K
start at 800 K: -75.277 MPa, elastic -75.278 MPa
stretched beta 0.6: T_F 937.0 K, law 937.7 K
silicon expansion 2.6-4.4 ppm/K with T: stress -98.7 MPa
film expansion tripled above T_F: stress change +2.44 MPa
sinh flow, volume 1 nm^3: stress -96.813 MPa
Q 4.5 eV, same start viscosity: T_F 989.3 K
film 0.8 um, wafer 725 um, wafer M 180 GPa
compliance relief: layers 0.184 %, law 0.184 %
anneal 723.15 K, 1800 s: stress lost 9.9e-04 %
log10 of tau in s at room temperature 43.0
every check passed
```
